# Scalar-relativistic Wronskian identity and generalized norm conservation: verification in Python

```python
# Scalar-relativistic (Koelling-Harmon) radial equation, Hartree atomic units, a2 = alpha^2:
#   M = 1 + a2 (eps - V)/2,  u' = u/r + 2 M Q,  Q' = -Q/r + [l(l+1)/(2 M r^2) + V - eps] u.
# <f> = integral over 0..R,  s = Q1 Q2 + l(l+1) u1 u2/(4 M1 M2 r^2),  O = <u1 u2>,  S = O + a2 <s>.
# Under test:  (u1 Q2 - u2 Q1)(R) = (e1-e2) S ;  (u1 u2' - u2 u1')(R)/2 = (e1-e2) N ;
#   N = Mbar(R) S - a2 (u1 Q2 + u2 Q1)(R)/4,
#   Delta = N - O = a2 <[ebar-(V(r)+V(R))/2] u1 u2> - a2^2/2 <[V(R)-V(r)] s>.
# Nonrelativistic pseudo-orbitals phi_i matched at R, chi_i = (e_i - T - Vloc) phi_i,
# B_ij = <phi_i chi_j>:  B12 - B21 = (e1-e2)(N - <phi1 phi2>);  d(u'/u)/de = -2 N11/u(R)^2.
import numpy as np
import sympy as sp
from types import SimpleNamespace as NS
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.linalg import null_space
from numpy.polynomial import legendre as Lg
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
A2 = fine_structure**2
HA_MEV = 1e3*physical_constants['Hartree energy in eV'][0]

# ---- symbolic checks
x, al, e1, e2, l, k = sp.symbols('x al e1 e2 l k')
V, G, u1, u2, Q1, Q2 = [sp.Function(n)(x) for n in ('V', 'G', 'u1', 'u2', 'Q1', 'Q2')]
M1, M2 = 1 + al**2*(e1 - V)/2, 1 + al**2*(e2 - V)/2
def second_order(cent, kap):
    return -(G.diff(x, 2) - cent*G/x**2)/(2*M1) + M1.diff(x)/(2*M1**2)*(G.diff(x) + kap*G/x) + (V - e1)*G
F = al*(G.diff(x) + k*G/x)/(2*M1)
assert sp.simplify((F.diff(x) - k*F/x)/al + (e1 - V)*G + second_order(k*(k + 1), k)) == 0
assert sp.simplify((-(l + 1)*(2*l + 2) + l*2*l)/(4*l + 2) + 1) == 0
Qg = (G.diff(x) - G/x)/(2*M1)
assert sp.simplify(Qg.diff(x) + Qg/x - (l*(l + 1)/(2*M1*x**2) + V - e1)*G + second_order(l*(l + 1), -1)) == 0
ode = {u1.diff(x): u1/x + 2*M1*Q1, u2.diff(x): u2/x + 2*M2*Q2,
       Q1.diff(x): -Q1/x + (l*(l + 1)/(2*M1*x**2) + V - e1)*u1,
       Q2.diff(x): -Q2/x + (l*(l + 1)/(2*M2*x**2) + V - e2)*u2}
ss = Q1*Q2 + l*(l + 1)*u1*u2/(4*M1*M2*x**2)
assert sp.simplify((u1*Q2 - u2*Q1).diff(x).subs(ode) - (e1 - e2)*(u1*u2 + al**2*ss)) == 0
assert sp.simplify((u1*Q2 + u2*Q1).diff(x).subs(ode) - 2*(M1 + M2)*ss + (e1 + e2 - 2*V)*u1*u2) == 0

# ---- radial solver: RK4 in t = ln r; r and V are stored at half steps
def make_grid(r0, R, n_in, rmax, Z):
    h = np.log(R/r0)/n_in
    n = n_in + 2*int(np.log(rmax/R)/h/2)
    return NS(r=r0*np.exp(0.5*h*np.arange(2*n + 1)), h=h, n_in=n_in, n=n, Z=Z, R=R)

def solve(g, eps, l, a2, n, frozen=False):
    r, V, h = g.r[:2*n + 1], g.V[:2*n + 1], g.h
    M = 1 + a2*((0.0 if frozen else eps) - V)/2
    A = np.zeros((r.size, 2, 2)); I = np.eye(2)
    A[:, 0, 0] = 1; A[:, 1, 1] = -1; A[:, 0, 1] = 2*M*r
    A[:, 1, 0] = r*(l*(l + 1)/(2*M*r*r) + V - eps)
    k1 = A[0:-1:2]; k2 = A[1::2] @ (I + h/2*k1); k3 = A[1::2] @ (I + h/2*k2); k4 = A[2::2] @ (I + h*k3)
    T = (I + h/6*(k1 + 2*k2 + 2*k3 + k4)).reshape(-1, 4).tolist()
    if a2 > 0:
        q = (np.sqrt(l*(l + 1) + 1 - a2*g.Z**2) - 1)/(a2*g.Z)
    else:
        q = (l/r[0] - g.Z/(l + 1))/2
    u = float(r[0]**(l + 1)); Q = float(q*u); us = [u]; Qs = [Q]
    for a, b, c, d in T:
        u, Q = a*u + b*Q, c*u + d*Q
        us.append(u); Qs.append(Q)
    return np.array(us), np.array(Qs), M[::2]

def state(g, eps, l, a2, frozen=False):
    n = g.n_in
    u, Q, M = solve(g, eps, l, a2, n + 2, frozen)
    c = np.sign(u[n])/np.sqrt(simpson(u[:n + 1]**2*g.r[:2*n + 1:2], dx=g.h))
    u, Q = c*u, c*Q
    du = (u[n - 2] - 8*u[n - 1] + 8*u[n + 1] - u[n + 2])/(12*g.h*g.R)   # finite-difference slope
    return NS(e=eps, l=l, u=u[:n + 1], Q=Q[:n + 1], M=M[:n + 1], uR=u[n], du=du)

def pair(g, a, b, a2):
    r, V = g.r[:2*g.n_in + 1:2], g.V[:2*g.n_in + 1:2]
    I = lambda f: simpson(f*r, dx=g.h)
    s = a.Q*b.Q + a.l*(a.l + 1)*a.u*b.u/(4*a.M*b.M*r*r)
    eb = (a.e + b.e)/2
    p = NS(O=I(a.u*b.u), inner=I((eb - V)*a.u*b.u)/2)
    p.surf = (eb - V[-1])*p.O/2
    p.S = p.O + a2*I(s)
    p.t2 = a2*(p.inner + p.surf); p.t4 = -a2**2/2*I((V[-1] - V)*s)
    p.Delta = p.t2 + p.t4; p.N = p.O + p.Delta
    p.N3 = (a.M[-1] + b.M[-1])/2*p.S - a2/4*(a.uR*b.Q[-1] + b.uR*a.Q[-1])
    if a.e != b.e:
        p.W = (a.uR*b.Q[-1] - b.uR*a.Q[-1])/(a.e - b.e)
        p.w = (a.uR*b.du - b.uR*a.du)/2/(a.e - b.e)
    return p

def check(p, tol=1e-8):   # tolerance: RK4, Simpson and slope errors are about 1e-10
    assert abs(p.W - p.S) < tol and abs(p.w - p.N) < tol and abs(p.w - p.N3) < tol
    assert abs(p.w - p.O) > 100*tol and abs(p.W - p.O) > 100*tol

def deriv(f, e, d=2e-3):
    return (f(e - 2*d) - 8*f(e - d) + 8*f(e + d) - f(e + 2*d))/(12*d)

print(f"alpha^2 = {A2:.6e}")
# ---- Coulomb Z = 80 against the Dirac s levels
Z = 80
gc = make_grid(1e-9, 3/Z, 8000, 30/Z, Z); gc.V = -Z/gc.r
gam = np.sqrt(1 - A2*Z*Z); rc = gc.r[::2]
E1 = (gam - 1)/A2; E2 = ((1 + A2*Z*Z/(1 + gam)**2)**-0.5 - 1)/A2
ua = rc**gam*np.exp(-Z*rc); Qa = (gam - 1)/(A2*Z)*ua
ratio = state(gc, E1, 0, A2).u/ua[:gc.n_in + 1]
assert np.max(abs(ratio/ratio[0] - 1)) < 1e-7
ub, Qb, _ = solve(gc, E2, 0, A2, gc.n)
Ic = lambda f: simpson(f*rc, dx=gc.h)
nrm = np.sqrt(Ic(ua**2 + A2*Qa**2)*Ic(ub**2 + A2*Qb**2))
Oinf, Sinf = Ic(ua*ub)/nrm, Ic(ua*ub + A2*Qa*Qb)/nrm
assert abs(Sinf) < 1e-7 and abs(Oinf) > 1e-3
pc = pair(gc, state(gc, E1, 0, A2), state(gc, E2, 0, A2), A2); check(pc)
print(f"Coulomb Z=80: gamma = {gam:.6f}, E1s = {E1:.3f} Ha, E2s = {E2:.3f} Ha")
print(f"  all space: <u1s u2s> = {Oinf:.5f}, |S| = {abs(Sinf):.0e}")
print(f"  R = {gc.R:.4f} bohr: alpha^2 term = {pc.t2:.6f}, alpha^4 term = {pc.t4:.6f}")

# ---- Zn potential from the nonrelativistic LDA density
mol = gto.M(atom='Zn 0 0 0', basis='def2-tzvp', verbose=0)
mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.conv_tol = 1e-9; mf.kernel()
assert mf.converged
R = 2.0
g = make_grid(1e-7, R, 10000, 25.0, 30)
ao = mol.eval_gto('GTOval', np.outer(g.r, np.array([1., 2., 3.])/np.sqrt(14.)))
rho = np.maximum(np.sum((ao @ mf.make_rdm1())*ao, axis=1), 1e-30)
qin = cumulative_trapezoid(4*np.pi*rho*g.r**3, dx=g.h/2, initial=0)
pot = cumulative_trapezoid(4*np.pi*rho*g.r**2, dx=g.h/2, initial=0)
assert abs(qin[-1] - 30) < 1e-3
g.V = -30/g.r + qin/g.r + pot[-1] - pot + dft.libxc.eval_xc('lda,vwn', rho, spin=0)[1][0]
level = lambda a2: brentq(lambda e: solve(g, e, 0, a2, g.n)[0][-1], -0.30, -0.15, xtol=1e-12)
e_nr, ea = level(0.0), level(A2); eb = ea + 1.0
assert abs(e_nr - mf.mo_energy[14]) < 5e-3      # Gaussian basis error of the 4s level
VR = g.V[2*g.n_in]; dVR = (g.V[2*g.n_in + 1] - g.V[2*g.n_in - 1])/(g.h*R)
print(f"Zn: R = {R:.1f} bohr, V(R) = {VR:.5f} Ha, dV/dr(R) = {dVR:.5f} Ha/bohr")
print(f"  4s level: basis {mf.mo_energy[14]:.5f}, radial NR {e_nr:.5f}, radial SR {ea:.5f} Ha")
print(f"  e1 = {ea:.5f} Ha, e2 = {eb:.5f} Ha")
for ll in (0, 1, 2):
    p = pair(g, state(g, ea, ll, A2), state(g, eb, ll, A2), A2); check(p)
    print(f"  l={ll}: O12 = {p.O:.6f}, S12-O12 = {p.S - p.O:.5e}, Delta12 = {p.Delta:.5e}")
    print(f"       from Wronskians: {p.W - p.O:.5e}, {p.w - p.O:.5e}")
sa, sb = state(g, ea, 0, A2), state(g, eb, 0, A2)
p11, p12, p22 = pair(g, sa, sa, A2), pair(g, sa, sb, A2), pair(g, sb, sb, A2)
print(f"l=0: u1(R) = {sa.uR:.6f}, u2(R) = {sb.uR:.6f} bohr^-1/2")
print(f"  u'/u at R: {sa.du/sa.uR:.6f}, {sb.du/sb.uR:.6f} 1/bohr")
print(f"  Delta12 parts: interior {A2*p12.inner:.5e}, surface {A2*p12.surf:.5e}, alpha^4 {p12.t4:.4e}")
print(f"  Delta11 = {p11.Delta:.5e}, Delta22 = {p22.Delta:.5e}, N12-S12 = {p12.N - p12.S:.5e}")

# order in alpha at fixed V and energies: alpha is replaced by alpha/m
p0 = pair(g, state(g, ea, 0, 0.0), state(g, eb, 0, 0.0), 0.0)
assert abs(p0.w - p0.O) < 1e-8
lim = p0.inner + p0.surf          # predicted limit, from nonrelativistic solutions only
d_int, d_bnd = {}, {}
for m in (1, 2, 4, 8, 16, 32):
    a2 = A2/m**2
    pm = pair(g, state(g, ea, 0, a2), state(g, eb, 0, a2), a2)
    d_int[m], d_bnd[m] = pm.Delta/a2, (pm.w - pm.O)/a2
    if m <= 8:                    # for larger m Delta is below the 100*tol that check() requires
        check(pm)
extrap = np.polyfit([1.0, 1/4, 1/16], [d_bnd[1], d_bnd[2], d_bnd[4]], 2)[-1]
dev_ratio = lambda m: (d_int[m] - lim)/(d_int[2*m] - lim)
print(f"  Delta12/alpha^2 (boundary): alpha {d_bnd[1]:.4f}, alpha/2 {d_bnd[2]:.4f}, alpha/4 {d_bnd[4]:.4f}")
print(f"  extrapolated to alpha=0: {extrap:.4f}, nonrelativistic limit formula: {lim:.5f} Ha")
print(f"  deviation from limit: alpha {d_int[1] - lim:.4e}, alpha/16 {d_int[16] - lim:.4e} Ha")
print(f"  deviation ratios m:2m, m=1 {dev_ratio(1):.3f}, m=4 {dev_ratio(4):.3f}, m=16 {dev_ratio(16):.4f}")
assert abs(extrap - lim) < 1e-3   # boundary error up to 1e-9 divided by alpha^2/16
assert abs(d_int[16]/lim - 1) < 2e-3 and abs(dev_ratio(16) - 4) < 0.1
# energy-independent mass
pz = pair(g, state(g, ea, 0, A2, True), state(g, eb, 0, A2, True), A2)
assert abs(pz.W - pz.O) < 1e-8 and abs(pz.w - pz.O + A2*VR*pz.O/2) < 1e-8 and abs(pz.w - pz.O) > 1e-6
print(f"  frozen mass: |W/(e1-e2)-O| = {abs(pz.W - pz.O):.0e}, Delta12 = {pz.w - pz.O:.5e}")
def D_ae(e):
    s = state(g, e, 0, A2); return s.du/s.uR
slope_ae = [deriv(D_ae, ea), deriv(D_ae, eb)]
print(f"  d(u'/u)/de: {slope_ae[0]:.7f}, {slope_ae[1]:.7f} 1/(bohr Ha)")
for s, p, sl in ((sa, p11, slope_ae[0]), (sb, p22, slope_ae[1])):
    assert abs(sl/(-2*p.N/s.uR**2) - 1) < 1e-6 and abs(sl/(-2*p.O/s.uR**2) - 1) > 1e-5

# ---- pseudo-orbitals in orthonormal odd Legendre polynomials
xg, wg = Lg.leggauss(60); xg = R*(xg + 1)/2; wg = wg*R/2
def basis(K, pts, m):
    return np.array([np.sqrt((4*j + 3)/R)*Lg.Legendre.basis(2*j + 1, domain=[-R, R]).deriv(m)(pts) for j in range(K)])
Vloc = VR + dVR*(xg**2 - R*R)/(2*R)
P0, P2 = basis(12, xg, 0), basis(12, xg, 2)
edge = [basis(12, R, m) for m in (0, 1, 2)]
curv = (P2*wg) @ P2.T
def fit(s, norm, extra=None):   # least integral of phi''^2 under matching and overlap constraints
    rows = list(edge); rhs = [s.uR, s.du, 2*(VR - s.e)*s.uR]
    if extra:
        rows.append(extra[0]); rhs.append(extra[1])
    C = np.array(rows); sc = np.linalg.norm(C, axis=1); C = C/sc[:, None]
    cp = np.linalg.lstsq(C, np.array(rhs)/sc, rcond=None)[0]
    Zn = null_space(C); ev, U = np.linalg.eigh(Zn.T @ curv @ Zn)
    kk = U.T @ Zn.T @ curv @ cp; slack = norm - cp @ cp
    assert slack > 0
    y = lambda t: -kk/(ev - ev[0] + np.exp(t))
    t = brentq(lambda t: np.log(y(t) @ y(t)/slack), -20, 40, xtol=1e-14)
    return cp + Zn @ U @ y(t)
def pseudo(t11, t12, t22):
    c1 = fit(sa, t11); c = np.array([c1, fit(sb, t22, (c1, t12))])
    phi = c @ P0
    chi = (np.array([[ea], [eb]]) - Vloc)*phi + 0.5*(c @ P2)
    return chi, (phi*wg) @ chi.T
G0, G1, vR = basis(20, xg, 0), basis(20, xg, 1), basis(20, R, 0)
def D_ps(e, chi, B, b=5.0):     # Galerkin solution with psi'(R) - b psi(R) = 1
    pr = (G0*wg) @ chi.T
    H = 0.5*(G1*wg) @ G1.T + (G0*wg*(Vloc - e)) @ G0.T + pr @ np.linalg.inv(B.T) @ pr.T
    return b + 1/(vR @ np.linalg.solve(H - 0.5*b*np.outer(vR, vR), 0.5*vR))
res = {}
for name in ('O', 'S', 'N'):
    t = [getattr(p, name) for p in (p11, p12, p22)]
    chi, B = pseudo(*t); res[name] = (chi, B)
    asym = B[0, 1] - B[1, 0]
    print(f"target {name}: B12-B21 = {asym:.5e} Ha = {asym*HA_MEV:.4f} meV")
    assert abs(asym - (ea - eb)*(p12.N - t[1])) < 1e-8
    for s in (sa, sb):
        assert abs(D_ps(s.e, chi, B) - s.du/s.uR) < 1e-8
chi, B = res['O']
print(f"target O: B11 {B[0,0]:.6f}, B12 {B[0,1]:.6f}, B21 {B[1,0]:.6f}, B22 {B[1,1]:.6f} Ha")
one = deriv(lambda e: D_ps(e, chi[:1], B[:1, :1]), ea)
print(f"one projector, target O: slope {one:.7f} 1/(bohr Ha), relative deficit {1 - one/slope_ae[0]:.4e}")
assert abs((1 - one/slope_ae[0]) - p11.Delta/p11.N) < 1e-6
chn, Bn = res['N']
for s, sl in ((sa, slope_ae[0]), (sb, slope_ae[1])):
    two = deriv(lambda e: D_ps(e, chn, (Bn + Bn.T)/2), s.e)
    print(f"two projectors, target N: slope at {s.e:.5f} Ha = {two:.7f} 1/(bohr Ha)")
    assert abs(two/sl - 1) < 1e-6
# symmetrizing B: error of phi'/phi at e1 is quadratic in the asymmetry
err1 = D_ps(ea, chi, (B + B.T)/2) - sa.du/sa.uR
err1b = D_ps(eb, chi, (B + B.T)/2) - sb.du/sb.uR
ch2, B2 = pseudo(p11.O, p12.N - 2*p12.Delta, p22.O)
err2 = D_ps(ea, ch2, (B2 + B2.T)/2) - sa.du/sa.uR
first = abs(B[0, 1] - B[1, 0])/sa.uR**2
print(f"symmetrized B: error of phi'/phi = {err1:.3e} (e1), {err1b:.3e} (e2) 1/bohr")
print(f"  first-order scale {first:.3e} 1/bohr; ratio on doubling the asymmetry {err2/err1:.3f}")
assert abs(err2/err1 - 4) < 0.3 and abs(err1) < 0.05*first   # orbitals shift slightly with the target
print("all assertions hold")
```

Printed output:

```
alpha^2 = 5.325135e-05
Coulomb Z=80: gamma = 0.811906, E1s = -3532.192 Ha, E2s = -904.848 Ha
  all space: <u1s u2s> = -0.03862, |S| = 1e-13
  R = 0.0375 bohr: alpha^2 term = -0.136588, alpha^4 term = 0.020499
Zn: R = 2.0 bohr, V(R) = -0.64190 Ha, dV/dr(R) = 0.70729 Ha/bohr
  4s level: basis -0.22281, radial NR -0.22338, radial SR -0.23489 Ha
  e1 = -0.23489 Ha, e2 = 0.76511 Ha
  l=0: O12 = 0.967655, S12-O12 = 1.43081e-04, Delta12 = 1.83849e-04
       from Wronskians: 1.43081e-04, 1.83849e-04
  l=1: O12 = 0.980166, S12-O12 = 1.36145e-04, Delta12 = 1.70240e-04
       from Wronskians: 1.36145e-04, 1.70240e-04
  l=2: O12 = 0.538920, S12-O12 = 3.04806e-04, Delta12 = 3.09767e-04
       from Wronskians: 3.04806e-04, 3.09767e-04
l=0: u1(R) = 1.193320, u2(R) = 0.632175 bohr^-1/2
  u'/u at R: 0.050802, -2.515091 1/bohr
  Delta12 parts: interior 1.61766e-04, surface 2.33687e-05, alpha^4 -1.2863e-06
  Delta11 = 1.32788e-04, Delta22 = 2.45048e-04, N12-S12 = 4.07676e-05
  Delta12/alpha^2 (boundary): alpha 3.4525, alpha/2 3.4446, alpha/4 3.4433
  extrapolated to alpha=0: 3.4429, nonrelativistic limit formula: 3.44293 Ha
  deviation from limit: alpha 9.5452e-03, alpha/16 2.3111e-05 Ha
  deviation ratios m:2m, m=1 5.622, m=4 4.111, m=16 4.0070
  frozen mass: |W/(e1-e2)-O| = 1e-11, Delta12 = 1.65386e-05
  d(u'/u)/de: -1.4046684, -5.0056621 1/(bohr Ha)
target O: B12-B21 = -1.83849e-04 Ha = -5.0028 meV
target S: B12-B21 = -4.07676e-05 Ha = -1.1093 meV
target N: B12-B21 = -2.94989e-11 Ha = -0.0000 meV
target O: B11 0.331358, B12 0.469197, B21 0.469381, B22 0.700460 Ha
one projector, target O: slope -1.4044819 1/(bohr Ha), relative deficit 1.3277e-04
two projectors, target N: slope at -0.23489 Ha = -1.4046684 1/(bohr Ha)
two projectors, target N: slope at 0.76511 Ha = -5.0056621 1/(bohr Ha)
symmetrized B: error of phi'/phi = 1.837e-07 (e1), 1.525e-06 (e2) 1/bohr
  first-order scale 1.291e-04 1/bohr; ratio on doubling the asymmetry 3.963
all assertions hold
```
